# Comment on comparing GGA and GGA+U total energies directly

**The argument under review**

The argument, an imagined one, concerns the reaction $\mathrm{Cu_2+F_2\to 2\,CuF}$, with $\mathrm{Cu_2}$ in the role of the metal. It computes CuF with PBE+$U$ ($U=5$ eV on Cu 3d) and $\mathrm{Cu_2}$ and $\mathrm{F_2}$ with plain PBE, finds $-2.31$ eV against the PBE value $-3.95$ eV, and reads the difference as a diagnosis of PBE overbinding. It rests on four claims.

1. The method is variational, so energies at different $U$ can be ranked and the lower one preferred.
2. The Hubbard term vanishes at integer occupation and copper is close to $d^{10}$, so $U$ may be omitted where it is unwelcome.
3. The projector that defines the occupations is a technical detail.
4. Any remaining offset is one constant per Cu atom, to be fitted once and reused.

**Conventions**

The functional is the Dudarev form,
$$E(U)=\min_\gamma\{E_{\rm GGA}[\gamma]+U P[\gamma]\},\qquad P[\gamma]=\tfrac12\sum_{I\sigma}{\rm Tr}\,[n^{I\sigma}(1-n^{I\sigma})],$$
with $n^{I\sigma}_{mm'}=\langle\phi^I_m|\gamma^\sigma|\phi^I_{m'}\rangle$. The one-particle density matrix $\gamma^\sigma$ has eigenvalues between 0 and 1. The projector orbitals $\phi^I_m$ are orthonormal within each site $I$ and depend neither on $U$ nor on $\gamma$. Nuclei, basis and grid are fixed. The minimiser at $U$ is $\gamma_U$, $P(U)\equiv P[\gamma_U]$ is dimensionless, and the shift is $\delta=E(U)-E(0)$.

The potential follows by variation. Since $d\,{\rm Tr}\,n^2=2\,{\rm Tr}(n\,dn)$, one has $d(UP)=U\sum_{I\sigma}{\rm Tr}[(\tfrac12-n)\,dn]$. For a closed shell in a basis $\chi_\mu$, $\gamma^\sigma=\sum_{\mu\nu}|\chi_\mu\rangle\tfrac12D_{\mu\nu}\langle\chi_\nu|$, so with $W_{\mu m}=\langle\chi_\mu|\phi_m\rangle$ each spin has $n=\tfrac12W^TDW$. The two spins cancel the factor $\tfrac12$ in $P$, giving $P=\sum_I{\rm Tr}(n-n^2)$. Then, per site,
$$d(UP)=2U\,{\rm Tr}\big[(\tfrac12-n)\tfrac12W^T dD\,W\big]={\rm Tr}\big[U\,W(\tfrac12-n)W^T\,dD\big],$$
by cyclic permutation under the trace, and $U\,W(\tfrac12-n)W^T$ is the matrix added to the Kohn–Sham matrix.

**Claim 1: ranking energies across $U$**

The variational principle ranks trial states within one functional, and each $U$ defines a different functional. The dependence on $U$ can be bounded from both sides.

First, the sign of $P$. For a unit vector $a$ the function $\phi_a=\sum_m a_m\phi_m$ is normalised, because the $\phi_m$ of one site are orthonormal. Hence $a^\dagger na=\langle\phi_a|\gamma|\phi_a\rangle=\sum_i f_i|\langle\psi_i|\phi_a\rangle|^2$, where $\psi_i$ and $f_i$ are the eigenfunctions and eigenvalues of $\gamma$. With $0\le f_i\le1$ and $\sum_i|\langle\psi_i|\phi_a\rangle|^2\le1$ this lies in $[0,1]$. Taking $a$ as an eigenvector of $n$ shows that each eigenvalue $\lambda$ lies in $[0,1]$; overlap between projectors on different sites did not enter. Therefore $P=\tfrac12\sum\lambda(1-\lambda)\ge0$.

Next take $U_1<U_2$ and use each minimiser as a trial state in the other functional:
$$E(U_2)\le E_{\rm GGA}[\gamma_{U_1}]+U_2P(U_1)=E(U_1)+(U_2-U_1)P(U_1),$$
$$E(U_1)\le E_{\rm GGA}[\gamma_{U_2}]+U_1P(U_2)=E(U_2)-(U_2-U_1)P(U_2).$$
Each equality adds and subtracts the Hubbard term at the minimiser's own $U$. Together they give
$$(U_2-U_1)\,P(U_2)\le E(U_2)-E(U_1)\le(U_2-U_1)\,P(U_1).\tag{1}$$
Four things follow. The left side is non-negative, so $E$ does not decrease with $U$. The outer members give $P(U_2)\le P(U_1)$. Dividing by $U_2-U_1$ and letting it shrink gives $dE/dU=P(U)$ wherever $P$ is continuous; the slope does not increase, so $E$ is concave and $\delta=\int_0^UP\,dU'$. With $U_1=0$,
$$U P(U)\le\delta\le U P(0).\tag{2}$$

A ranking by total energy therefore returns the smallest $U$ on offer whenever $P>0$, whatever the physics of the system, and it carries no information on which $U$ is right.

Subtracting the Hubbard term from the output does not restore a comparison either. It leaves $E(U)-UP(U)=E_{\rm GGA}[\gamma_U]\ge E(0)$, the GGA energy of a state that in general does not minimise the GGA functional; equality holds when $\gamma_U$ happens to minimise it as well. The excess $\delta-UP(U)$ is the price of relaxing the orbitals, and the correction itself has been discarded.

The scope of (1) is as follows. It used two facts: the functional is affine in $U$, and both minima are taken over the same set of states. It thus holds within a spin-restricted set, and it survives a projector that depends on $\gamma$, although the potential then gains terms. It can fail for a projector that changes with $U$, and it is not guaranteed for metastable self-consistent solutions, which are not the minima that the inequalities assume. Along a smooth branch of stationary states $dE/dU=P$ still holds, because the change of $\gamma$ with $U$ multiplies a vanishing first variation. The sign of $\delta$ was derived for the Dudarev form with on-site orthonormal projectors and need not carry over to other forms. An around-mean-field term, $-\tfrac U2\sum{\rm Tr}(n-\bar n)^2$ with $\bar n$ the mean occupation, is non-positive; (1) holds for it with a non-positive $P$, and a ranking would then favour the largest $U$, with as little meaning.

**Claims 2 and 3: integer occupations and the projector**

The term vanishes when every eigenvalue of the projected matrix $n$ is 0 or 1. Integer occupation of the Kohn–Sham orbitals does not imply this. Two solvable cases show two ways in which it fails.

*A covalent bond.* Take a ligand orbital $p$ at energy 0, a metal orbital $d$ at $\Delta$, hopping $-t$, and two paired electrons in $\cos\theta\,p+\sin\theta\,d$, with no interaction other than the Hubbard term. The one-electron energy of the pair is
$$2(\Delta\sin^2\theta-2t\sin\theta\cos\theta)=\Delta-\Delta\cos2\theta-2t\sin2\theta=\Delta-R\cos(2\theta-2\theta_0),$$
where $R=\sqrt{\Delta^2+4t^2}$, $\cos2\theta_0=\Delta/R$ and $\sin2\theta_0=2t/R$. Let the projector be $\cos\alpha\,d+\sin\alpha\,p$; the angle $\alpha$ stands for the freedom in deciding what counts as the metal orbital. The occupation is $n=(\sin\alpha\cos\theta+\cos\alpha\sin\theta)^2=\sin^2(\theta+\alpha)$, and with two spins
$$P(\theta)=n(1-n)=\sin^2(\theta+\alpha)\cos^2(\theta+\alpha)=\tfrac14\sin^2(2\theta+2\alpha).$$
Write $\theta=\theta_0+x$, with $x$ of order $U$. Using $\cos2x=1-2x^2+O(x^4)$,
$$E=\Delta-R+2Rx^2+U(P_0+P'x)+O(U^3),$$
with $P_0=P(\theta_0)$ and $P'=\sin(2\theta_0+2\alpha)\cos(2\theta_0+2\alpha)=\tfrac12\sin(4\theta_0+4\alpha)$. The minimum lies at $4Rx+UP'=0$, where $2Rx^2+UP'x=U^2P'^2/(8R)-U^2P'^2/(4R)=-U^2P'^2/(8R)$. Thus
$$\delta=\tfrac U4\sin^2(2\theta_0+2\alpha)-\frac{U^2}{32R}\sin^2(4\theta_0+4\alpha)+O(U^3).$$
For $\alpha=0$, $P_0=\tfrac14(2t/R)^2=t^2/R^2$. It vanishes in the ionic limit $t\to0$ and reaches $\tfrac14$ at $\Delta=0$. At a fixed state $\theta_0$, the angle $\alpha$ alone moves $P_0$ over the whole range from 0 (at $\alpha=-\theta_0$) to $\tfrac14$. The quadratic term is non-positive, as concavity requires.

With round parameters $\Delta=3$ eV, $t=2$ eV, one has $R=5$ eV, $E(0)=-2$ eV, and for $\alpha=0$, $P_0=4/25=0.16$. Also $\sin4\theta_0=2(0.8)(0.6)=0.96$, so the quadratic coefficient is $-0.96^2/160=-0.00576$ eV$^{-1}$. At $U=5$ eV the series gives $0.800-0.144=0.656$ eV against $0.646$ eV from direct minimisation. For $\alpha=0.1$ rad, $P_0=0.204$ and the minimised shift is $0.895$ eV (series $0.926$ eV). Starting from the same $U=0$ state, the minimised shift is $0.25$ eV larger.

*A full shell seen through a mismatched projector.* In a free $d^{10}$ ion the occupied d orbitals are $\mathcal R(r)Y_{2m}$. Take the projectors $\zeta^{3/2}\mathcal R(\zeta r)Y_{2m}$, which stay normalised under the substitution $r'=\zeta r$. Occupied s and p orbitals are orthogonal to them by angular momentum, so $n_{mm'}=s^2\delta_{mm'}$ with $s=\int\mathcal R(r)\,\zeta^{3/2}\mathcal R(\zeta r)\,r^2dr$. Five orbitals and two spins give
$$P(0)=\tfrac12\cdot2\cdot5\,s^2(1-s^2)=5s^2(1-s^2).$$
For the PBE 3d orbital of $\mathrm{Cu^+}$ and $\zeta=1$ (projector A below), $s=1$ and $P(0)=0$, so (2) forces $\delta=0$; claim 2 holds in this case. For $\zeta=1.15$ (projector B), $s=0.99159$, $s^2=0.9833$, and $P(0)=5(0.9833)(0.01675)=0.0823$. The first-order shift at $U=5$ eV, which is an upper bound on $\delta$, is $0.41$ eV, for an ion with no bond and a projector that overlaps the true orbital to better than 99%.

**What a mixed energy difference contains**

One observation settles the matter of principle. Add the constant $Uc$ per Hubbard site to the functional. The potential, the density and the orbital energies are unchanged, yet each species treated with $U$ moves by $UcN_k$, where $N_k$ counts its Cu atoms. Consider a reaction with signed coefficients $\nu_k$ (products positive), balanced so that $\sum_k\nu_kN_k=0$, and let $S$ be the set of species computed with $U$. The reaction energy is
$$\Delta E=\Delta E_0+\sum_{k\in S}\nu_k\delta_k,$$
with $\Delta E_0$ the plain GGA value, and it changes by $Uc\sum_{k\in S}\nu_kN_k$. This vanishes for arbitrary $c$ precisely when Cu balances within $S$, as it does when all Cu-containing species share one $U$ and one projector. Otherwise the result depends on an energy zero that the self-consistent solution does not fix. The same holds for two phases of one compound at $U_1\ne U_2$: their difference moves by $(U_2-U_1)cN$.

For $\mathrm{Cu_2+X_2\to2\,CuX}$,
$$\Delta E_{\rm mixed}=\Delta E_0+2\delta({\rm CuX}),\qquad\Delta E_{\rm cons}=\Delta E_0+2\delta({\rm CuX})-\delta({\rm Cu_2}).$$
The consistent value is a difference within one functional and is a legitimate prediction of that functional. It still depends on the projector, through the part of $\delta$ per Cu that differs between the two sides.

**Recalculation**

The level of theory is spin-restricted PBE and PBE+$U$ with $U=5$ eV (a round choice), def2-SVP without the Cu f shell, and a (60,146) atomic grid. Bond lengths are round and unoptimised: $\mathrm{Cu_2}$ 2.2, CuF 1.7, CuH 1.5, $\mathrm{F_2}$ 1.4, $\mathrm{H_2}$ 0.74 Å. The numbers characterise this model chemistry, grid included; the reaction energies are not converged with respect to the grid to all the digits shown. Arithmetic is shown to 0.001 eV so that it can be followed, and sums of rounded entries may differ from the computed values in the last digit. The solutions are converged self-consistent states with a gap; that they are minima within the restricted set is assumed, and (2) was tested on them.

For CuH with projector A, $U=0,\,1.25,\,2.5,\,3.75,\,5$ eV gives $E(U)-E(0)=0,\,0.0771,\,0.1425,\,0.1980,\,0.2452$ eV and $P=0.0668,\,0.0568,\,0.0481,\,0.0408,\,0.0349$. The five-point derivative at 2.5 eV, from energies alone, is
$$\frac{-0.2452+8(0.1980)-8(0.0771)+0}{12(1.25)}=0.0481,$$
equal to $P(2.5\text{ eV})$. Simpson's rule on $P$ gives $\tfrac{1.25}{3}[0.0668+4(0.0568)+2(0.0481)+4(0.0408)+0.0349]=0.245$ eV, equal to $\delta$. One molecule at one geometry differs from itself by $0.2452-0.1425=0.103$ eV between $U=2.5$ and 5 eV, inside the bounds $2.5(0.0349)=0.087$ and $2.5(0.0481)=0.120$ eV of (1).

The shifts per Cu at $U=5$ eV, in eV, with the lower and upper bounds of (2):

| species, projector | $UP(U)$ | $\delta$ | $UP(0)$ |
|---|---|---|---|
| Cu₂, A | 0.098 | 0.138 | 0.203 |
| Cu₂, B | 0.565 | 0.612 | 0.676 |
| CuF, A | 0.293 | 0.402 | 0.526 |
| CuF, B | 0.736 | 0.822 | 0.911 |
| CuH, A | 0.174 | 0.245 | 0.334 |
| CuH, B | 0.636 | 0.699 | 0.771 |

None of these closed-shell molecules has $\delta=0$, including $\mathrm{Cu_2}$, the species from which the argument omits $U$. With projector A the PBE occupation eigenvalues reach down to 0.975 in $\mathrm{Cu_2}$, 0.929 in CuH and 0.889 in CuF, and $\delta$ grows in the same order. The two-level model is not offered as an explanation of this order. Going from A to B raises $\delta$ per Cu by $0.474$, $0.420$ and $0.454$ eV in $\mathrm{Cu_2}$, CuF and CuH. The largest eigenvalues drop from 1.000 to 0.984–0.985, close to the ionic $s^2=0.983$. All three rises exceed $0.41$ eV, the upper bound on the shift of the free ion with projector B, so the radial mismatch of the ion cannot account for the whole of them.

The PBE energy of the fluoride reaction is $2(-1739.67869)+3280.04377+199.16842=-0.14519$ Ha, or $-3.951$ eV. Then

- mixed, A: $-3.951+2(0.402)=-3.15$ eV; mixed, B: $-3.951+2(0.822)=-2.31$ eV;
- consistent, A: $-3.146-2(0.138)=-3.42$ eV; consistent, B: $-2.306-2(0.612)=-3.53$ eV.

The $-2.31$ eV of the argument is the mixed value for projector B. Its distance from PBE, $2\delta({\rm CuF})=1.64$ eV, is by (2) positive for any compound with $P(U)>0$, so its sign cannot diagnose overbinding; and $2(0.612)=1.22$ eV of it is removed by treating $\mathrm{Cu_2}$ alike. Had $U$ been applied to $\mathrm{Cu_2}$ alone, the result $\Delta E_0-\delta({\rm Cu_2})$ would have suggested underbinding. The projector spread, B minus A, is $2(0.420)=0.84$ eV (81 kJ/mol) in the mixed scheme and $2(0.420-0.474)=-0.11$ eV ($-10$ kJ/mol) in the consistent one. For the hydride, with $\Delta E_0=1.111$ eV, the mixed values are 1.60 and 2.51 eV (spread 0.91 eV, 88 kJ/mol) and the consistent ones 1.33 and 1.29 eV (spread $-0.04$ eV, $-4$ kJ/mol).

**Claim 4: the fitted constant**

When some species must stay at the GGA level, a reference per Cu atom is needed to remove the arbitrary zero: $\Delta E_{\rm fit}=\Delta E_{\rm mixed}-2\mu$. Fix $\mu$ on the fluoride by requiring $\Delta E_{\rm fit}({\rm F})=T_{\rm F}$ for a target $T_{\rm F}$. Then $\Delta E_0({\rm F})+2\delta({\rm CuF})-2\mu=T_{\rm F}$, so
$$\mu=\delta({\rm CuF})+\tfrac12[\Delta E_0({\rm F})-T_{\rm F}].\tag{3}$$
Under the shift $Uc$, $\mu$ moves by $Uc$ along with $\delta$, and $\Delta E_{\rm fit}$ is invariant; the scheme is consistent in this sense. Equation (3) also shows that $\mu$ belongs to one $U$ and one projector. If $\mu$ of one projector is used with another, whose own constant is $\mu'$, the fitted reaction itself is missed by $\Delta E'_{\rm mixed}-2\mu-T_{\rm F}=2(\mu'-\mu)$, since $\Delta E'_{\rm mixed}-2\mu'=T_{\rm F}$.

Inserting (3) for the hydride,
$$\Delta E_{\rm fit}({\rm H})=T_{\rm F}+[\Delta E_0({\rm H})-\Delta E_0({\rm F})]+2[\delta({\rm CuH})-\delta({\rm CuF})].$$
The last two terms are the energy of $\mathrm{2\,CuF+H_2\to2\,CuH+F_2}$ at common $U$, because $\mathrm{Cu_2}$ cancels in $\Delta E_0({\rm H})-\Delta E_0({\rm F})$. Subtracting a hydride target $T_{\rm H}$ and regrouping,
$$\Delta E_{\rm fit}({\rm H})-T_{\rm H}=[\Delta E_0({\rm H})-T_{\rm H}]-[\Delta E_0({\rm F})-T_{\rm F}]+2[\delta({\rm CuH})-\delta({\rm CuF})].\tag{4}$$
The fit succeeds when the difference of shifts compensates the difference of the GGA errors of the two reactions. Nothing in the construction ensures this.

PBE0 at the same basis and geometry serves as a computed stand-in for the target, not as a true value: $T_{\rm F}=-4.222$ eV and $T_{\rm H}=1.203$ eV. From (3), $\mu_A=0.402+\tfrac12(-3.951+4.222)=0.538$ eV and $\mu_B=0.822+0.136=0.958$ eV per Cu. Using $\mu_A$ with projector B misses the fluoride target by $2(0.958-0.538)=0.84$ eV (81 kJ/mol). With matching constants the hydride comes out at $1.602-2(0.538)=0.526$ eV and $2.510-2(0.958)=0.595$ eV, a projector spread of 0.07 eV (7 kJ/mol) in place of 0.91 eV.

The small spread does not bring accuracy. Relative to the PBE0 hydride value, the fitted predictions are off by $0.526-1.203=-0.68$ eV and $0.595-1.203=-0.61$ eV, while plain PBE is off by $1.111-1.203=-0.09$ eV. Equation (4) accounts for this term by term:
$$\text{A: }-0.092-0.271-0.314=-0.677\text{ eV},\qquad\text{B: }-0.092-0.271-0.245=-0.608\text{ eV}.$$
All three terms have one sign here. The constant has absorbed a PBE–PBE0 discrepancy of 0.27 eV that the fluoride reaction has and the hydride reaction does not share, and the shift per Cu differs between the two compounds by 0.16 eV (A) and 0.12 eV (B). The two GGA terms together, $-0.092-0.271=-0.363$ eV, are larger in size than the shift term for either projector, so equal $\delta$ per Cu in the two compounds would have removed less than half of the miss.

The consistent scheme shows no clear approach to the stand-in either. For the fluoride it lies $0.80$ eV (A) and $0.69$ eV (B) above PBE0, against $0.27$ eV for plain PBE; for the hydride it lies $0.12$ and $0.08$ eV above, where PBE lies $0.09$ eV below, so the sign reverses and the size is larger with A and nearly the same with B. Consistency makes the difference well defined; whether $U=5$ eV on this projector improves the functional is a separate question that these numbers, measured against PBE0, do not answer in its favour.

The numerical check printed below tests the model slope and curvature against direct minimisation, the ionic formula against radial quadrature, the derivative, integral, monotonicity and concavity on the CuH scan, the bounds (2) and the range of $\lambda$ for all six entries of the table, the smaller projector spread of the consistent and fitted schemes, and that $\delta$ differs between CuF and CuH by more than 0.01 eV for at least one projector.

**Recommendation**

The diagnosis of overbinding should be withdrawn. A revision should recompute all Cu-containing species with one $U$ and one fully specified projector, repeat the reaction with a second projector and report the spread, and choose $U$ by a criterion other than the total energy. If a mixed scheme is kept, $\mu$ should be fitted for the same $U$, projector and double-counting form, the three terms of (4) should be reported for at least one compound outside the fit, and the constant should be reused only where the sum in (4) has been shown to be small. Closeness of $\delta$ per Cu to that of the fitting compound is not enough, because it leaves the difference of the two GGA errors uncompensated.

## Table of computed values

```
model: Delta=3.0 eV t=2.0 eV U=5.0 eV R=5.0000 eV theta0=0.4636 rad
model alpha=0.0 rad: E(0)=-2.0000 eV P(0)=0.1600 U^2 coeff=-0.00576 1/eV delta=0.6463 eV 2nd-order=0.6560 eV
model alpha=0.1 rad: E(0)=-2.0000 eV P(0)=0.2040 U^2 coeff=-0.00376 1/eV delta=0.8947 eV 2nd-order=0.9259 eV
level: RKS PBE(+U on Cu 3d), def2-SVP without Cu f, grid (60,146), U = 5.0 eV
Cu+ 3d coefficients on the two d shells: [0.8387 0.3313]
Cu+ projector A: zeta=1.0 s=1.00000 P(0)=0.0000 U*P(0)=0.000 eV
Cu+ projector B: zeta=1.15 s=0.99159 P(0)=0.0823 U*P(0)=0.411 eV
Cu2: r=2.2 A  E_PBE=-3280.04377 Ha  E_PBE0=-3280.05339 Ha
  Cu2/A per Cu: lambda(U=0) 0.975..1.000 U*P(U)=0.098 delta=0.138 U*P(0)=0.203 eV
  Cu2/B per Cu: lambda(U=0) 0.951..0.984 U*P(U)=0.565 delta=0.612 U*P(0)=0.676 eV
CuF: r=1.7 A  E_PBE=-1739.67869 Ha  E_PBE0=-1739.68198 Ha
  CuF/A per Cu: lambda(U=0) 0.889..1.000 U*P(U)=0.293 delta=0.402 U*P(0)=0.526 eV
  CuF/B per Cu: lambda(U=0) 0.863..0.985 U*P(U)=0.736 delta=0.822 U*P(0)=0.911 eV
CuH: r=1.5 A  E_PBE=-1640.58147 Ha  E_PBE0=-1640.58632 Ha
  CuH/A scan U=0.00 eV: E(U)-E(0)=0.0000 eV P=0.0668
  CuH/A scan U=1.25 eV: E(U)-E(0)=0.0771 eV P=0.0568
  CuH/A scan U=2.50 eV: E(U)-E(0)=0.1425 eV P=0.0481
  CuH/A scan U=3.75 eV: E(U)-E(0)=0.1980 eV P=0.0408
  CuH/A scan U=5.00 eV: E(U)-E(0)=0.2452 eV P=0.0349
  dE/dU at 2.5 eV (finite diff)=0.0481; integral of P=0.2452 eV
  CuH/A per Cu: lambda(U=0) 0.929..1.000 U*P(U)=0.174 delta=0.245 U*P(0)=0.334 eV
  CuH/B per Cu: lambda(U=0) 0.898..0.985 U*P(U)=0.636 delta=0.699 U*P(0)=0.771 eV
F2: r=1.4 A  E_PBE=-199.16842 Ha  E_PBE0=-199.15542 Ha
H2: r=0.74 A  E_PBE=-1.16002 Ha  E_PBE0=-1.16346 Ha
Cu2+F2->2CuF: PBE=-3.951 eV  PBE0=-4.222 eV
  projector A: mixed=-3.146 eV consistent=-3.422 eV
  projector B: mixed=-2.306 eV consistent=-3.530 eV
  B-A spread: mixed=0.839 eV (81.0 kJ/mol) consistent=-0.108 eV (-10.4 kJ/mol)
Cu2+H2->2CuH: PBE=1.111 eV  PBE0=1.203 eV
  projector A: mixed=1.602 eV consistent=1.326 eV
  projector B: mixed=2.510 eV consistent=1.287 eV
  B-A spread: mixed=0.909 eV (87.7 kJ/mol) consistent=-0.039 eV (-3.7 kJ/mol)
fit on CuF to PBE0, projector A: mu=0.538 eV/Cu, CuH reaction=0.526 eV, residual=-0.314 eV
fit on CuF to PBE0, projector B: mu=0.958 eV/Cu, CuH reaction=0.595 eV, residual=-0.245 eV
fitted scheme B-A spread, CuH reaction: 0.069 eV (6.7 kJ/mol)
mu of A used with B misses the CuF target by 0.839 eV (81.0 kJ/mol)
```
